# Dissociative adsorption on shared sites and the square-root pressure law: test program

```python
"""
Dissociative Langmuir adsorption: A2(gas) + 2 empty sites <-> 2 A(adsorbed).
Result under test: theta = s/(1+s), s = sqrt(K P), on a large connected surface;
theta is close to s when s << 1.
theta: fraction of occupied sites, P: pressure, K: equilibrium constant.
Kinetics: dtheta/dt = a (1-theta)^2 - d theta^2, with K P = a/d.
From a bare surface: theta/(1-theta) = s tanh(sqrt(a d) t).
Example: H2 on a ruthenium mirror cap, rough typical parameters.
Internal units are SI; printed units are stated.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

kB, h, hbar, eV, torr = C.k, C.h, C.hbar, C.e, C.torr
m_atom = C.m_p + C.m_e
m_gas = 2 * m_atom
Q = 1.0 * eV                        # energy released per molecule
quanta = np.array([0.14, 0.10, 0.10]) * eV
bond = 0.075e-9
site_density = 1.6e19
sticking = 0.25
pressures = [1e-10, 1e-8, 1e-6, 1e-4, 3e-2]     # Torr


def rot_spin_sum(T):
    """Rotational sum of H2 with nuclear-spin weights 1 (even J), 3 (odd J)."""
    B = hbar**2 / (m_atom * bond**2)
    J = np.arange(40)
    weight = np.where(J % 2 == 0, 1, 3) * (2 * J + 1)
    return np.sum(weight * np.exp(-B * J * (J + 1) / (kB * T)))


def wavelength(T):
    return h / np.sqrt(2 * np.pi * m_gas * kB * T)


def adatom_sum(T):
    """Three oscillators times two nuclear-spin states."""
    return 2 * np.prod(1 / (1 - np.exp(-quanta / (kB * T))))


def K_eq(T, heat=Q):
    return (adatom_sum(T)**2 * wavelength(T)**3 * np.exp(heat / (kB * T))
            / (kB * T * rot_spin_sum(T)))


def isotherm(s):
    return s / (1 + s)


def flux(P, T, mass=m_gas):
    return P / np.sqrt(2 * np.pi * mass * kB * T)


def rates(P, T):
    a = 2 * sticking * flux(P, T) / site_density
    return a, a / (K_eq(T) * P)


def patch_coverage(s, M):
    """Closed patch of M sites that can hold only even numbers of atoms."""
    r = (1 - s) / (1 + s)
    return s / (1 + s) * (1 - r**(M - 1)) / (1 + r**M)


# --- Test: closed box of gas plus surface, summed over all divisions ---
def closed_box(P_target, T, M=20000, gas_number=20000):
    L = 2e-6
    n = np.arange(1, 400001)
    levels = h**2 * n**2 / (8 * m_gas * L**2)
    line_density = np.sum(np.exp(-levels / (kB * T))) / L
    v = np.arange(200)
    q = 2.0
    for e in quanta:
        q *= np.sum(np.exp(-v * e / (kB * T)))
    V = gas_number * kB * T / P_target
    guess = isotherm(np.sqrt(K_eq(T) * P_target))
    G = gas_number + int(guess * M / 2)
    pairs = np.arange(0, min(G, M // 2) + 1)
    N = 2 * pairs
    lnw = (gammaln(M + 1) - gammaln(N + 1) - gammaln(M - N + 1)
           + N * np.log(q) + pairs * Q / (kB * T)
           + (G - pairs) * np.log(line_density**3 * V * rot_spin_sum(T))
           - gammaln(G - pairs + 1))
    w = np.exp(lnw - lnw.max())
    w /= w.sum()
    return np.sum(w * N) / M, np.sum(w * (G - pairs)) * kB * T / V


box_error = 0.0
for p in [1e-8, 1e-6, 1e-4, 3e-2]:
    cov, P_box = closed_box(p * torr, 400.0)
    formula = isotherm(np.sqrt(K_eq(400.0) * P_box))
    box_error = max(box_error, abs(cov / formula - 1))
assert box_error < 1e-3     # finite particle number and finite box


# --- Test: master equation with pair adsorption, desorption and hopping ---
def master_coverage(M, bonds, ads, des, hop):
    states = [c for c in range(2**M) if bin(c).count("1") % 2 == 0]
    index = {c: i for i, c in enumerate(states)}
    W = np.zeros((len(states), len(states)))
    for c in states:
        for i, j in bonds:
            bi, bj = (c >> i) & 1, (c >> j) & 1
            rate = hop if bi != bj else (des if bi else ads)
            new = c ^ (1 << i) ^ (1 << j)
            W[index[new], index[c]] += rate
            W[index[c], index[c]] -= rate
    W[0, :] = 1.0
    rhs = np.zeros(len(states))
    rhs[0] = 1.0
    prob = np.linalg.solve(W, rhs)
    return sum(p * bin(c).count("1") for p, c in zip(prob, states)) / M


ring = [(i, (i + 1) % 8) for i in range(8)]
for x in [0.05, 0.3, 2.0]:
    assert abs(master_coverage(8, ring, x, 1.0, 0.7)
               - patch_coverage(np.sqrt(x), 8)) < 1e-10
    assert abs(master_coverage(2, [(0, 1)], x, 1.0, 0.7)
               - x / (1 + x)) < 1e-10
assert abs(patch_coverage(0.05, 1000) / isotherm(0.05) - 1) < 1e-10


# --- Test: stochastic pair events, with and without mixing of the atoms ---
def simulate(mix, ads=0.25, des=1.0, dt=0.01, steps=600, M=100000):
    rng = np.random.default_rng(7)
    occ = np.zeros(M, dtype=np.int8)
    early = None
    for k in range(steps):
        if mix:
            rng.shuffle(occ)
        pair = occ.reshape(-1, 2)
        total = pair.sum(axis=1)
        r = rng.random(M // 2)
        fill = (total == 0) & (r < ads * dt)
        clear = (total == 2) & (r < des * dt)
        pair[fill] = 1
        pair[clear] = 0
        if k == 99:
            early = occ.mean()
    return early, occ.mean()


sim_early, sim_late = simulate(True)
_, sim_fixed = simulate(False)
law_early = isotherm(0.5 * np.tanh(0.5 * 1.0))
law_late = isotherm(0.5 * np.tanh(0.5 * 6.0))
assert abs(sim_early - law_early) < 0.008     # sampling noise and time step
assert abs(sim_late - law_late) < 0.008
assert abs(sim_fixed - 0.25 / 1.25) < 0.008

# --- Test: impact rate from the Maxwell velocity distribution ---
v0 = np.sqrt(kB * 400.0 / m_gas)
mean_in = quad(lambda y: y * np.exp(-y * y / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(torr / (kB * 400.0) * v0 * mean_in / flux(torr, 400.0) - 1) < 1e-8


# --- Test: root, overshoot and local exponent from the rate balance ---
def balance_root(KP):
    return brentq(lambda t: KP * (1 - t)**2 - t**2, 0, 1, xtol=1e-15)


def exponent(T, P):
    up, down = (balance_root(K_eq(T) * P * f) for f in (1.01, 1 / 1.01))
    return np.log(up / down) / (2 * np.log(1.01))


for T in (400.0, 300.0):
    for p in pressures:
        s = np.sqrt(K_eq(T) * p * torr)
        root = balance_root(s * s)
        assert abs(root - isotherm(s)) < 1e-10
        assert abs(s / root - 1 - s) < 1e-6 * (1 + s)
        assert abs(exponent(T, p * torr) - (1 - root) / 2) < 1e-4


# --- Test: approach to equilibrium by numerical integration ---
def integrate(P, T, t_end):
    a, d = rates(P, T)
    sol = solve_ivp(lambda t, y: a * (1 - y)**2 - d * y**2, (0, t_end), [0.0],
                    rtol=1e-9, atol=1e-14)
    return sol.y[0, -1]


def approach(P, T):
    a, d = rates(P, T)
    s = np.sqrt(a / d)
    target = 0.9 * isotherm(s)
    t90 = np.arctanh(target / (1 - target) / s) / np.sqrt(a * d)
    return a, 1 / (2 * np.sqrt(a * d)), t90


cases = [(400.0, 1e-8), (300.0, 1e-8), (300.0, 1e-10)]
for T, p in cases:
    a, tau, t90 = approach(p * torr, T)
    goal = isotherm(np.sqrt(K_eq(T) * p * torr))
    assert abs(integrate(p * torr, T, t90) / (0.9 * goal) - 1) < 1e-6
    gap1 = goal - integrate(p * torr, T, 5 * tau)
    gap2 = goal - integrate(p * torr, T, 6 * tau)
    assert abs(np.log(gap1 / gap2) - 1) < 0.02   # residual nonlinearity
t_short = 0.02 * approach(1e-8 * torr, 400.0)[1]
early_ratio = (integrate(2e-8 * torr, 400.0, t_short)
               / integrate(1e-8 * torr, 400.0, t_short))
assert abs(early_ratio - 2) < 2e-3

# --- Neglected effect: neighbour repulsion on a 4 x 4 triangular lattice ---
repulsion = 0.02 * eV
codes = np.arange(2**16)
bits = ((codes[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
atoms = bits.sum(axis=(1, 2))
contacts = np.zeros(2**16, dtype=int)
for dx, dy in [(1, 0), (0, 1), (1, -1)]:
    contacts += (bits * np.roll(bits, (dx, dy), axis=(1, 2))).sum(axis=(1, 2))


def lattice_coverage(s, T, energy):
    lnw = atoms * np.log(s) - contacts * energy / (kB * T)
    w = np.exp(lnw - lnw.max())
    return np.sum(w * atoms) / np.sum(w) / 16


for s in (0.01, 1.0, 20.0):
    assert abs(lattice_coverage(s, 400.0, 0.0) - isotherm(s)) < 1e-10
rep_exponent = np.log(lattice_coverage(2e-3, 400.0, repulsion)
                      / lattice_coverage(1e-3, 400.0, repulsion)) / np.log(4)
assert abs(rep_exponent - 0.5) < 0.005

# --- Output ---
print("INPUTS (rough typical values)")
print(f"heat per molecule {Q/eV:.2f} eV; H2 bond {bond*1e9:.3f} nm")
print("adatom quanta", " ".join(f"{e/eV:.2f}" for e in quanta), "eV")
print(f"sites {site_density:.2e} per m2; sticking {sticking:.2f}")
for T in (400.0, 300.0):
    print(f"T = {T:.0f} K: kT = {kB*T/eV:.5f} eV")
    print(f"  thermal wavelength {wavelength(T)*1e9:.5f} nm")
    print(f"  rotation-spin sum {rot_spin_sum(T):.3f}, "
          f"adatom sum {adatom_sum(T):.3f}")
    print(f"  K = {K_eq(T)*torr:.4e} 1/Torr, 1/K = {1/(K_eq(T)*torr):.4e} Torr")
    print("  P/Torr, sqrt(KP), theta, exponent, theta with repulsion")
    for p in pressures:
        s = np.sqrt(K_eq(T) * p * torr)
        print(f"  {p:.0e} {s:.5g} {isotherm(s):.5f} "
              f"{exponent(T, p*torr):.5f} {lattice_coverage(s, T, repulsion):.5f}")
print("APPROACH FROM A BARE SURFACE, WITHOUT REPULSION")
for T, p in cases:
    a, tau, t90 = approach(p * torr, T)
    print(f"{T:.0f} K, {p:.0e} Torr: a = {a:.3e} 1/s, "
          f"tau = {tau:.4g} s, t90 = {t90:.4g} s")
print(f"early uptake ratio when P doubles: {early_ratio:.4f}")
print("TESTS (dimensionless)")
print(f"largest relative error, closed box: {box_error:.1e}")
print(f"mixed, a=0.25 d=1, t=1: simulated {sim_early:.4f}, law {law_early:.4f}")
print(f"mixed, t=6: simulated {sim_late:.4f}, law {law_late:.4f}")
print(f"fixed pairs, t=6: simulated {sim_fixed:.4f}, KP/(1+KP) {0.25/1.25:.4f}")
print("NEGLECTED EFFECTS")
print(f"repulsion per neighbour pair {repulsion/eV:.3f} eV; "
      f"low-P exponent {rep_exponent:.4f}")
P8 = 1e-8 * torr
s8 = np.sqrt(K_eq(400.0) * P8)
for shift in (-0.1, 0.1):
    s = np.sqrt(K_eq(400.0, Q + shift * eV) * P8)
    print(f"400 K, 1e-8 Torr, heat {Q/eV+shift:.1f} eV: theta {isotherm(s):.5f}")
for M in (20, 100, 1000):
    print(f"same T and P, unshifted heat, closed patch of {M} sites: theta/Langmuir "
          f"{patch_coverage(s8, M)/isotherm(s8):.4f}")
barrier = 0.2 * eV
hop_rate = 1e13 * np.exp(-barrier / (kB * 400.0))
d400 = rates(P8, 400.0)[1]
print(f"400 K hop rate (1e13 1/s, {barrier/eV:.1f} eV) {hop_rate:.2e} 1/s; "
      f"d {d400:.3g} 1/s")
water_bind = 0.5 * eV
water = (flux(P8, 400.0, 18 * C.atomic_mass) / site_density
         / (1e13 * np.exp(-water_bind / (kB * 400.0))))
print(f"water, 1e-8 Torr, {water_bind/eV:.1f} eV, 400 K: coverage {water:.1e}")
gas_quantum = 0.5 * eV
print(f"H2 vibration ({gas_quantum/eV:.1f} eV) excited at 400 K: "
      f"{np.exp(-gas_quantum/(kB*400.0)):.1e}")
atom_share, abstraction = 1e-4, 0.3
P_scan = 3e-2 * torr
a, d = rates(P_scan, 300.0)
b = flux(atom_share * P_scan, 300.0, m_atom) / site_density
bare = brentq(lambda e: a*e*e + b*e - d*(1-e)**2 - abstraction*b*(1-e), 0, 1,
              xtol=1e-15)
print(f"H atoms: pressure share {atom_share:.0e}, sticking 1, "
      f"abstraction {abstraction:.1f}")
print(f"300 K, 0.03 Torr bare fraction without repulsion: equilibrium "
      f"{1/(1+np.sqrt(a/d)):.2e}, with H atoms {bare:.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical values)
heat per molecule 1.00 eV; H2 bond 0.075 nm
adatom quanta 0.14 0.10 0.10 eV
sites 1.60e+19 per m2; sticking 0.25
T = 400 K: kT = 0.03447 eV
  thermal wavelength 0.06148 nm
  rotation-spin sum 10.045, adatom sum 2.279
  K = 1.1532e+04 1/Torr, 1/K = 8.6719e-05 Torr
  P/Torr, sqrt(KP), theta, exponent, theta with repulsion
  1e-10 0.0010739 0.00107 0.49946 0.00107
  1e-08 0.010739 0.01062 0.49469 0.01034
  1e-06 0.10739 0.09697 0.45151 0.07912
  1e-04 1.0739 0.51781 0.24110 0.29349
  3e-02 18.6 0.94898 0.02551 0.64811
T = 300 K: kT = 0.02585 eV
  thermal wavelength 0.07100 nm
  rotation-spin sum 7.712, adatom sum 2.096
  K = 4.1315e+08 1/Torr, 1/K = 2.4205e-09 Torr
  P/Torr, sqrt(KP), theta, exponent, theta with repulsion
  1e-10 0.20326 0.16892 0.41554 0.11702
  1e-08 2.0326 0.67025 0.16488 0.32895
  1e-06 20.326 0.95311 0.02345 0.57406
  1e-04 203.26 0.99510 0.00245 0.80692
  3e-02 3520.6 0.99972 0.00014 0.97371
APPROACH FROM A BARE SURFACE, WITHOUT REPULSION
400 K, 1e-08 Torr: a = 3.866e-03 1/s, tau = 1.389 s, t90 = 4.075 s
300 K, 1e-08 Torr: a = 4.464e-03 1/s, tau = 227.7 s, t90 = 440.9 s
300 K, 1e-10 Torr: a = 4.464e-05 1/s, tau = 2277 s, t90 = 6306 s
early uptake ratio when P doubles: 1.9997
TESTS (dimensionless)
largest relative error, closed box: 2.9e-05
mixed, a=0.25 d=1, t=1: simulated 0.1859, law 0.1877
mixed, t=6: simulated 0.3322, law 0.3322
fixed pairs, t=6: simulated 0.1975, KP/(1+KP) 0.2000
NEGLECTED EFFECTS
repulsion per neighbour pair 0.020 eV; low-P exponent 0.4974
400 K, 1e-8 Torr, heat 0.9 eV: theta 0.00251
400 K, 1e-8 Torr, heat 1.1 eV: theta 0.04380
same T and P, unshifted heat, closed patch of 20 sites: theta/Langmuir 0.2030
same T and P, unshifted heat, closed patch of 100 sites: theta/Langmuir 0.7887
same T and P, unshifted heat, closed patch of 1000 sites: theta/Langmuir 1.0000
400 K hop rate (1e13 1/s, 0.2 eV) 3.02e+10 1/s; d 33.5 1/s
water, 1e-8 Torr, 0.5 eV, 400 K: coverage 5.2e-10
H2 vibration (0.5 eV) excited at 400 K: 5.0e-07
H atoms: pressure share 1e-04, sticking 1, abstraction 0.3
300 K, 0.03 Torr bare fraction without repulsion: equilibrium 2.84e-04, with H atoms 9.03e-03
ALL CHECKS PASSED
```
